# Polarisation catastrophe of the Debye equation in polar liquids

The Debye equation lets one local field polarise a molecule and also orient its permanent dipole. This page derives two consequences for a dense polar liquid: the permittivity diverges at a finite temperature $T_c$, and a dipole moment extracted from the permittivity has an upper bound. A cavity calculation then identifies the part of the local field that causes the divergence.

## Premises and conventions

SI units are used. $\varepsilon$ is the static relative permittivity, $\varepsilon_0$ the vacuum permittivity, $k$ the Boltzmann constant and $E$ the macroscopic field. The polarisation $P$, the dipole moment per volume, obeys

$$P=\varepsilon_0(\varepsilon-1)E. \tag{1}$$

The model rests on these premises:

1. The liquid is isotropic and holds $N$ identical molecules per volume. Each has a permanent moment of fixed magnitude $\mu$ and an isotropic polarisability $\alpha$, so that a local field $F$ induces the moment $\alpha F$.
2. The orientations are classical and follow the Boltzmann distribution at temperature $T$.
3. The same mean local field $F$ induces moments and orients permanent dipoles.
4. The molecules inside a small sphere around the chosen molecule contribute no mean field at its centre. Matter outside the sphere acts as a uniformly polarised continuum.
5. $N$, $\alpha$ and $\mu$ do not depend on temperature, and $N\alpha/(3\varepsilon_0)<1$.

## Step 1: the Lorentz field

Remove the small sphere from the polarised continuum while the polarisation outside stays fixed. The wall of the hole then carries bound charge. At polar angle $\theta$ from $P$, the normal pointing out of the dielectric points towards the centre, so the surface charge density is $-P\cos\theta$.

A wall element that subtends the solid angle $d\Omega$ contributes $P\cos^2\theta\,d\Omega/(4\pi\varepsilon_0)$ to the field at the centre along $P$. The radius cancels, because the area grows as its square and the Coulomb field falls as its inverse square. The components perpendicular to $P$ cancel by symmetry. Integration gives

$$\frac{P}{4\pi\varepsilon_0}\,2\pi\int_0^\pi\cos^2\theta\,\sin\theta\,d\theta=\frac{P}{3\varepsilon_0}.$$

By premise 4 the removed molecules add nothing, so

$$F=E+\frac{P}{3\varepsilon_0}=\frac{\varepsilon+2}{3}\,E, \tag{2}$$

where the second form follows from equation (1).

## Step 2: the mean moment of a molecule

The induced moment is parallel to $F$ and its energy does not depend on the orientation of the molecule. The energy that does depend on orientation is $-\mu F\cos\theta$. With $u=\mu F/(kT)$ and $w=\cos\theta$, the Boltzmann average is

$$\langle\cos\theta\rangle=\frac{\int_{-1}^{1}w\,e^{uw}\,dw}{\int_{-1}^{1}e^{uw}\,dw}=\coth u-\frac1u\equiv L(u). \tag{3}$$

For small $u$, the expansion $e^{uw}\approx1+uw$ turns the numerator into $2u/3$ and the denominator into $2$. Hence $L(u)\approx u/3$, and the mean permanent moment along the field is $\mu^2F/(3kT)$. Adding the induced part and multiplying by $N$ gives

$$P=N\left(\alpha+\frac{\mu^2}{3kT}\right)F. \tag{4}$$

## Step 3: the Debye equation

Insert equations (1) and (2) into equation (4), cancel $E$ and divide by $\varepsilon_0(\varepsilon+2)$:

$$\frac{\varepsilon-1}{\varepsilon+2}=\frac{N}{3\varepsilon_0}\left(\alpha+\frac{\mu^2}{3kT}\right)\equiv s. \tag{5}$$

It is convenient to separate the two parts of $s$:

$$s=x+\frac{T_0}{T},\qquad x=\frac{N\alpha}{3\varepsilon_0},\qquad T_0=\frac{N\mu^2}{9\varepsilon_0k}. \tag{6}$$

Equation (5) is linear in $\varepsilon$. Collecting terms gives $\varepsilon(1-s)=1+2s$, so that

$$\varepsilon=\frac{1+2s}{1-s}=-2+\frac{3}{1-s}. \tag{7}$$

The left side of equation (5) stays below 1 for every positive finite $\varepsilon$. The right side has no such bound, because it grows with $N\mu^2/T$. This mismatch is the origin of the catastrophe.

## Step 4: the critical temperature

The permittivity diverges when $s=1$. By equation (6) this means $T_0/T=1-x$, and the temperature that satisfies it is

$$\boxed{T_c=\frac{T_0}{1-x}=\frac{N\mu^2}{9\varepsilon_0k\left(1-\dfrac{N\alpha}{3\varepsilon_0}\right)}} \tag{8}$$

Polarisability raises $T_c$ above the value $T_0$ for rigid dipoles, since $0<1-x<1$ when $\alpha>0$.

To obtain the temperature dependence, first set $\mu=0$ in equation (7). This defines the permittivity of the same liquid without permanent moments:

$$\varepsilon_\infty=\frac{1+2x}{1-x},\qquad \varepsilon_\infty+2=\frac{3}{1-x}. \tag{9}$$

With $T_0=(1-x)T_c$, the denominator of equation (7) becomes

$$1-s=(1-x)\left(1-\frac{T_c}{T}\right).$$

Therefore $\varepsilon+2=(\varepsilon_\infty+2)\,T/(T-T_c)$. Subtracting $\varepsilon_\infty+2$ from both sides yields

$$\boxed{\varepsilon-\varepsilon_\infty=(\varepsilon_\infty+2)\,\frac{T_c}{T-T_c}} \tag{10}$$

For $\alpha=0$ one has $\varepsilon_\infty=1$, and equation (10) reduces to

$$\varepsilon-1=\frac{3T_c}{T-T_c}. \tag{11}$$

The permittivity thus tends to $+\infty$ as $T$ approaches $T_c$ from above. Below $T_c$ one has $s>1$, and equation (7) returns $\varepsilon<-2$.

## Step 5: the divergence as feedback

Equations (2) and (7) give $F=E/(1-s)$. For $s<1$ this is the sum of a geometric series:

$$F=E\,(1+s+s^2+\dots). \tag{12}$$

The terms have a direct reading. The field $E$ alone would produce the polarisation $3\varepsilon_0sE$, by equations (4) and (5). That polarisation adds $sE$ to the local field, which produces further polarisation, and so on. The quantity $s$ is the gain of this loop, and at $s=1$ the series no longer converges.

The small-$u$ expansion in Step 2 requires $\mu F\ll kT$, hence $E\ll(1-s)kT/\mu$. The range of applied field in which the linear response holds therefore shrinks to zero at $T_c$. The divergence belongs to the limit $E\to0$ taken at fixed $T>T_c$.

## Step 6: what the negative branch means

To test the stability of the unpolarised state, hold $E=0$ and add one dynamical premise. The polarisation $P_d$ of the permanent dipoles relaxes with a time constant $\tau>0$ towards its equilibrium value in the momentary local field, while the induced moments follow without delay.

At $E=0$, equation (2) gives $3\varepsilon_0F=P_d+N\alpha F$, so $F=P_d/[3\varepsilon_0(1-x)]$. For small $P_d$ the relaxation law becomes

$$\frac{dP_d}{dt}=-\frac1\tau\left(P_d-\frac{N\mu^2}{3kT}F\right)=-\frac1\tau\left(1-\frac{T_c}{T}\right)P_d. \tag{13}$$

A small polarisation decays for $T>T_c$ and grows for $T<T_c$. The negative permittivity below $T_c$ thus belongs to an unstable state of the model.

The model also has a polarised state at zero field below $T_c$. With the full function $L(u)$ in place of $u/3$, the condition for a stationary state at $E=0$ is

$$\frac{L(u)}{u}=\frac{T}{3T_c}. \tag{14}$$

The left side is continuous for $u>0$. It tends to $1/3$ as $u\to0$ and to zero as $u\to\infty$. For $0<T<T_c$ it must therefore equal the right side at some $u>0$. The premises thus predict a spontaneous polarisation below $T_c$.

## Step 7: the apparent moment saturates

Now read the Debye equation in the other direction. Let $\varepsilon>\varepsilon_\infty$ be a given permittivity, with $N$, $\alpha$ and $T$ known. The apparent moment $\mu_{\text{app}}$ is the value of $\mu$ that satisfies equation (5):

$$\mu_{\text{app}}^2=\frac{9\varepsilon_0kT}{N}\left(\frac{\varepsilon-1}{\varepsilon+2}-x\right). \tag{15}$$

Write $(\varepsilon-1)/(\varepsilon+2)=1-3/(\varepsilon+2)$ and replace $3$ by $(1-x)(\varepsilon_\infty+2)$, from equation (9). The bracket becomes $(1-x)(\varepsilon-\varepsilon_\infty)/(\varepsilon+2)$, and

$$\boxed{\mu_{\text{app}}^2=\mu_{\text{sat}}^2\,\frac{\varepsilon-\varepsilon_\infty}{\varepsilon+2},\qquad \mu_{\text{sat}}^2=\frac{9\varepsilon_0kT(1-x)}{N}} \tag{16}$$

The fraction increases with $\varepsilon$ and tends to 1. The apparent moment therefore approaches $\mu_{\text{sat}}$ from below, however large the given permittivity is. Its logarithmic sensitivity follows by differentiation:

$$\frac{d\ln\mu_{\text{app}}}{d\ln\varepsilon}=\frac{\varepsilon\,(\varepsilon_\infty+2)}{2(\varepsilon+2)(\varepsilon-\varepsilon_\infty)}. \tag{17}$$

This tends to zero as $1/\varepsilon$, so at large $\varepsilon$ the apparent moment carries little information about the permittivity from which it was computed.

The bound and the divergence express the same condition. Comparing equations (8) and (16) gives

$$\mu_{\text{sat}}=\mu\sqrt{\frac{T}{T_c}}. \tag{18}$$

If the moment $\mu$ exceeds $\mu_{\text{sat}}$, then $T<T_c$, and the Debye equation has no positive solution for $\varepsilon$.

## Step 8: which part of the local field is responsible

Take rigid dipoles, $\alpha=0$, so that $T_c=T_0$. Place one molecule at the centre of an empty spherical cavity of radius $a$ and volume $1/N$, surrounded by a continuum of permittivity $\varepsilon$. Two fields act in this cavity.

**Cavity field.** Without the dipole, the potential is $-Gr\cos\theta$ inside and $(-Er+B/r^2)\cos\theta$ outside. Continuity of the potential and of the normal displacement at $r=a$ requires

$$G=E-\frac{B}{a^3},\qquad G=\varepsilon\left(E+\frac{2B}{a^3}\right).$$

Eliminating $B$ gives

$$G=\frac{3\varepsilon}{2\varepsilon+1}\,E. \tag{19}$$

**Reaction field.** A dipole $m$ at the centre polarises the surroundings, which act back with a uniform field $R$ parallel to $m$. Let $q=m/(4\pi\varepsilon_0a^3)$. The potential is $(qa^3/r^2-Rr)\cos\theta$ inside and $(B'/r^2)\cos\theta$ outside, with $\theta$ now measured from $m$. The same two boundary conditions read

$$q-R=\frac{B'}{a^3},\qquad 2q+R=\frac{2\varepsilon B'}{a^3},$$

and their solution is

$$R=\frac{2(\varepsilon-1)}{2\varepsilon+1}\,q. \tag{20}$$

**Their sum.** The mean moment is $P/N$ and the cavity volume is $1/N$, so the mean of $q$ along $E$ is $P/(3\varepsilon_0)=(\varepsilon-1)E/3$. The mean reaction field is then

$$\bar R=\frac{2(\varepsilon-1)^2}{3(2\varepsilon+1)}\,E,$$

and adding equation (19) gives

$$G+\bar R=\frac{2\varepsilon^2+5\varepsilon+2}{3(2\varepsilon+1)}\,E=\frac{\varepsilon+2}{3}\,E. \tag{21}$$

This is the Lorentz field of equation (2). The Debye equation thus counts the mean reaction field as an orienting field. If the surroundings adjust fully to each orientation of the dipole, however, the reaction field is parallel to the dipole and exerts no torque on it. Its share of the Lorentz field is

$$\frac{\bar R}{F}=\frac{2(\varepsilon-1)^2}{(2\varepsilon+1)(\varepsilon+2)}, \tag{22}$$

which tends to 1 as $\varepsilon\to\infty$. Close to the divergence, nearly all of the field that the Debye equation uses for orientation is of this torque-free kind.

**Orientation by the cavity field.** Replace $F$ by $G$ in the orientation term, so that $P=N\mu^2G/(3kT)$. With equations (1), (6) and (19) this becomes Onsager's equation for rigid dipoles:

$$\frac{(\varepsilon-1)(2\varepsilon+1)}{\varepsilon}=\frac{9T_0}{T}. \tag{23}$$

Multiplying by $\varepsilon$ gives a quadratic equation whose roots have the product $-1/2$. Its positive root is

$$\varepsilon=\frac14\left[1+\frac{9T_0}{T}+\sqrt{\left(1+\frac{9T_0}{T}\right)^2+8}\,\right]. \tag{24}$$

It is finite for every $T>0$. To first order in $T_0/T$ it gives $\varepsilon-1=3T_0/T$, in agreement with equation (11). For rigid dipoles, removing the reaction field from the torque thus removes the catastrophe and preserves the dilute limit.

## Numerical illustration: a model of liquid ammonia

Consider a model liquid of ammonia molecules at 240 K. The molecular mass is 17 amu. The other inputs are assumed, round parameters, and the results belong to this model:

| Assumed parameter | Value |
|---|---|
| mass density | 700 kg/m³ |
| permanent moment $\mu$ | 1.5 D |
| polarisability volume $\alpha/(4\pi\varepsilon_0)$ | 2 Å³ |

The number density is the mass density divided by the molecular mass, $N=$ 2.48 × 10²⁸ m⁻³. Equations (6), (8) and (9) then give:

| Quantity | Value |
|---|---|
| $x$ | 0.208 |
| $\varepsilon_\infty$ | 1.79 |
| $T_0$ | 564 K |
| $T_c$ | 712 K |

The model liquid lies below its critical temperature. Its loop gain is $s=$ 2.56, and equation (7) returns the negative value $\varepsilon=$ −3.92, which belongs to the unstable state of Step 6.

For the converse reading, equation (16) sets the bound $\mu_{\text{sat}}=$ 0.871 D, below the assumed moment of 1.5 D. Suppose that the liquid is assigned an assumed permittivity of 20. The apparent moment is then 0.792 D. Doubling the permittivity to 40 raises it to 0.831 D, an increase of 4.8 per cent. Within the Debye equation, no finite positive permittivity at this temperature and density can reproduce the moment with which the model was built.